**Speed ratio of the edges of a truncated triangular island**

For an island with 120° corners and alternating long edges (length $L$) and short edges (length $s$), grown from a point at constant normal speeds, the program tests $v_s/v_L=(2+r)/(1+2r)$ with $r=s/L$. It builds the island as an intersection of half-planes, measures the edges between the computed corners, and finds the speed ratio by a root search. The search agrees with the formula at four values of $r$ and gives 1.500000 for $r=1/4$. Further assertions cover the sensitivity to $r$, the range $1/2<v_s/v_L<2$ in which both edge types survive, and the speed above which a halfway edge stays absent. The program also asserts that an off-centre nucleus leaves the ratio of class-mean speeds unchanged, and that summed edge lengths give this ratio for an uneven island. For $L=20$ µm, $s=5$ µm and 600 s, the output gives speeds of 14.43 and 21.65 nm/s. It also shows the effect of a finite hexagonal seed, reading errors, a bowed edge and a temperature drift on the speed ratio, and the path that edge energy costs a regular hexagon, each for assumed input values.

## Program and output

```python
# Result under test: a six-sided island with 120-degree corners and alternating
# long edges (length L) and short edges (length s), grown from a point with
# constant normal speeds v_long and v_short, obeys
#     v_short / v_long = (2 + r) / (1 + 2 r),   r = s / L,
# hence 3/2 for r = 1/4.  h_long, h_short: distances from nucleus to edge lines.
# The independent road builds the island as an intersection of half-planes
# and measures the edges between its numerically computed corners.
import numpy as np
from scipy.constants import k as k_joule, e as charge
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.spatial import HalfspaceIntersection

ANGLES = np.radians(30 + 60 * np.arange(6))
SHORT = np.array([0, 2, 4])
LONG = np.array([1, 3, 5])


def edge_lengths(distances, angles=ANGLES):
    """Edge lengths of the region n_i.x <= distance_i (zero if edge is absent)."""
    distances = np.asarray(distances, float)
    normals = np.column_stack([np.cos(angles), np.sin(angles)])
    planes = np.column_stack([normals, -distances])
    corners = HalfspaceIntersection(planes, np.zeros(2)).intersections
    lengths = []
    for normal, distance in zip(normals, distances):
        on_edge = np.abs(corners @ normal - distance) < 1e-8 * distances.max()
        along = corners[on_edge] @ np.array([-normal[1], normal[0]])
        lengths.append(np.ptp(along) if len(along) > 1 else 0.0)
    return np.array(lengths)


def alternating(h_long, h_short):
    distances = np.empty(6)
    distances[LONG] = h_long
    distances[SHORT] = h_short
    return distances


def ratio_formula(r):
    return (2 + r) / (1 + 2 * r)


def ratio_from_geometry(r):
    """Speed ratio found by a root search on the constructed island."""
    def mismatch(q):
        lengths = edge_lengths(alternating(1.0, q))
        return lengths[SHORT].mean() - r * lengths[LONG].mean()
    return brentq(mismatch, 0.51, 1.999, xtol=1e-12)


# Main result and its sensitivity
for r_test in (0.05, 0.25, 0.6, 1.0):
    assert abs(ratio_from_geometry(r_test) - ratio_formula(r_test)) < 1e-8
r = 0.25
q_geometry = ratio_from_geometry(r)
assert abs(q_geometry - 1.5) < 1e-8
step = 1e-3
slope = (ratio_from_geometry(r + step) - ratio_from_geometry(r - step)) / (2 * step)
slope_formula = -3 / (1 + 2 * r) ** 2
assert abs(slope - slope_formula) < 1e-4

# Both edge classes survive only for speed ratios between 1/2 and 2
assert edge_lengths(alternating(1, 1.98))[SHORT].min() > 0
assert edge_lengths(alternating(1, 2.02))[SHORT].max() == 0
assert edge_lengths(alternating(1, 0.51))[LONG].min() > 0
assert edge_lengths(alternating(1, 0.49))[LONG].max() == 0

# Worked island: lengths in micrometres, time in seconds
L, s, time = 20.0, 5.0, 600.0
h_long = (L + 2 * s) / (2 * np.sqrt(3))
h_short = (2 * L + s) / (2 * np.sqrt(3))
island = alternating(h_long, h_short)
measured = edge_lengths(island)
assert np.allclose(measured[LONG], L, atol=1e-8)
assert np.allclose(measured[SHORT], s, atol=1e-8)
v_long, v_short = 1e3 * h_long / time, 1e3 * h_short / time

# An edge halfway between neighbours is absent only if it is fast enough
h_between = (h_long + h_short) / np.sqrt(3)
all_angles = np.concatenate([ANGLES, ANGLES + np.pi / 6])
for factor, visible in ((1.001, False), (0.98, True)):
    extra = np.full(6, factor * h_between)
    found = edge_lengths(np.concatenate([island, extra]), all_angles)[6:]
    assert np.all((found > 0) == visible)

# Nucleus off centre: same shape, other individual speeds, same class means
offset = np.array([0.0, 1.0])
normals = np.column_stack([np.cos(ANGLES), np.sin(ANGLES)])
shifted = island - normals @ offset
assert np.allclose(edge_lengths(shifted), measured, atol=1e-8)
assert abs(shifted[SHORT].mean() / shifted[LONG].mean() - 1.5) < 1e-10
shifted_long_speeds = 1e3 * shifted[LONG] / time

# Unequal speeds: summed lengths still give the ratio of class-mean speeds
uneven = np.empty(6)
uneven[LONG] = [8.0, 9.0, 8.5]
uneven[SHORT] = [13.0, 12.5, 13.4]
uneven_lengths = edge_lengths(uneven)
assert uneven_lengths.min() > 0
r_sum = uneven_lengths[SHORT].sum() / uneven_lengths[LONG].sum()
q_uneven = uneven[SHORT].mean() / uneven[LONG].mean()
assert abs(ratio_formula(r_sum) - q_uneven) < 1e-8

# Finite hexagonal seed: correction, and decay of the point-growth error
seed = 0.3
q_seed = (h_short - seed) / (h_long - seed)
errors = []
for multiple in (1, 10):
    grown = edge_lengths(seed + multiple * (island - seed))
    apparent = ratio_formula(grown[SHORT].mean() / grown[LONG].mean())
    errors.append(q_seed - apparent)
assert errors[0] > 0 and 8 < errors[0] / errors[1] < 11

# Reading error of both lengths, worst combinations
reading = 0.2
q_low = ratio_from_geometry((s + reading) / (L - reading))
q_high = ratio_from_geometry((s - reading) / (L + reading))
assert q_low < 1.5 < q_high

# Long edge bowed inward: ratio of the distances at the edge centres
bow = 0.2
q_bow = h_short / (h_long - bow)

# Linear temperature drift with different activation energies (eV)
k_ev = k_joule / charge
T_start, T_drop, E_long, E_short = 1050.0, 20.0, 1.0, 1.1


def rate(fraction, energy):
    temperature = T_start - T_drop * fraction
    return np.exp(-energy / k_ev * (1 / temperature - 1 / T_start))


path_long = quad(rate, 0, 1, args=(E_long,))[0]
path_short = quad(rate, 0, 1, args=(E_short,))[0]
q_start = 1.5 * path_long / path_short
q_end = q_start * rate(1, E_short) / rate(1, E_long)
assert q_end < 1.5 < q_start

# Edge energy, for a regular hexagon grown to the distance h_long:
# speed reduced by (1 - critical / h), starting at h = 2 critical.
# On the truncated triangle the slowing depends on each edge's length instead.
critical = 0.005
lost_path = quad(lambda u: critical * np.exp(u) / (np.exp(u) - critical),
                 np.log(2 * critical), np.log(h_long))[0]
lost_formula = critical * np.log((h_long - critical) / critical)
assert abs(lost_path - lost_formula) < 1e-8

print(f"Long edge L = {L:.1f} um, short edge s = {s:.1f} um")
print(f"Length ratio s/L = {s / L:.3f}")
print(f"Growth time = {time:.0f} s = {time / 60:.0f} min")
print(f"Distance to long edges = {h_long:.3f} um")
print(f"Distance to short edges = {h_short:.3f} um")
print(f"Long-edge speed = {v_long:.2f} nm/s")
print(f"Short-edge speed = {v_short:.2f} nm/s")
print(f"Speed ratio short/long, from distances = {h_short / h_long:.4f}")
print(f"Speed ratio from root search on island = {q_geometry:.6f}")
print(f"Sensitivity dq/dr: numerical {slope:.4f}, formula {slope_formula:.4f}")
print(f"Minimum speed of absent halfway edge = {1e3 * h_between / time:.2f} nm/s")
print(f"Nucleus offset = {np.linalg.norm(offset):.1f} um, toward a long edge")
print("Long-edge speeds then = "
      + ", ".join(f"{v:.2f}" for v in shifted_long_speeds) + " nm/s")
print(f"Their mean = {shifted_long_speeds.mean():.2f} nm/s")
print(f"Uneven test island: summed length ratio = {r_sum:.4f}")
print(f"Uneven test island: class-mean speed ratio = {q_uneven:.4f}")
print(f"Seed centre-to-edge distance = {seed:.1f} um")
print(f"Speed ratio corrected for seed = {q_seed:.4f}")
print(f"Seed error of ratio: now {errors[0]:.4f}, 10x longer {errors[1]:.4f}")
print(f"Reading error of each length = {reading:.1f} um")
print(f"Speed ratio range from reading = {q_low:.3f} to {q_high:.3f}")
print(f"Inward bow of long edge = {bow:.1f} um")
print(f"Ratio of edge-centre distances with bow = {q_bow:.4f}")
print(f"Temperature: start {T_start:.0f} K, drop {T_drop:.0f} K")
print(f"Activation energies: long {E_long:.1f} eV, short {E_short:.1f} eV")
print(f"Speed ratio at start {q_start:.4f}, at end {q_end:.4f}")
print(f"Critical size for edge energy = {1e3 * critical:.1f} nm")
print(f"Path lost by edge of regular hexagon = {1e3 * lost_path:.1f} nm")
print(f"Lost path / long-edge distance = {100 * lost_path / h_long:.2f} %")
print("tests ok")
```

Running it gives:

```
Long edge L = 20.0 um, short edge s = 5.0 um
Length ratio s/L = 0.250
Growth time = 600 s = 10 min
Distance to long edges = 8.660 um
Distance to short edges = 12.990 um
Long-edge speed = 14.43 nm/s
Short-edge speed = 21.65 nm/s
Speed ratio short/long, from distances = 1.5000
Speed ratio from root search on island = 1.500000
Sensitivity dq/dr: numerical -1.3333, formula -1.3333
Minimum speed of absent halfway edge = 20.83 nm/s
Nucleus offset = 1.0 um, toward a long edge
Long-edge speeds then = 12.77, 15.27, 15.27 nm/s
Their mean = 14.43 nm/s
Uneven test island: summed length ratio = 0.2314
Uneven test island: class-mean speed ratio = 1.5255
Seed centre-to-edge distance = 0.3 um
Speed ratio corrected for seed = 1.5179
Seed error of ratio: now 0.0179, 10x longer 0.0019
Reading error of each length = 0.2 um
Speed ratio range from reading = 1.483 to 1.517
Inward bow of long edge = 0.2 um
Ratio of edge-centre distances with bow = 1.5355
Temperature: start 1050 K, drop 20 K
Activation energies: long 1.0 eV, short 1.1 eV
Speed ratio at start 1.5155, at end 1.4833
Critical size for edge energy = 5.0 nm
Path lost by edge of regular hexagon = 37.3 nm
Lost path / long-edge distance = 0.43 %
tests ok
```
